# Ultrathin Oxide Thickness on Silicon from the Ratio of Photoelectron Peaks: verification in Python

```python
# Result under test: oxide thickness from photoelectron peak areas,
#   d = lam * cos(theta) * ln(1 + R/R0)
# d: oxide thickness (nm); lam: attenuation length in the oxide, equal for
# both signals (nm); theta: emission angle from the surface normal;
# R: oxide/substrate peak-area ratio; R0: same ratio for the bulk materials.
# Signals are built independently from a loss probability per thin slice.
import numpy as np
from scipy import constants as const
from scipy.special import expn

# Rough typical inputs for thin SiO2 on Si(001), Al K-alpha radiation
LAM = 3.4             # nm, effective attenuation length in oxide
LAM_SI = 2.9          # nm, effective attenuation length in silicon
R0_REF = 0.9          # reference ratio
R_MEAS = 0.75         # chosen reading
THETA = np.radians(35.0)
PHOTON, BE_SI, BE_OX, BE_O1S = 1486.6, 99.5, 103.5, 533.0   # eV
POWER = 0.75          # attenuation length grows roughly as energy**POWER
A_SI = const.value('lattice parameter of silicon') * 1e9    # nm
N_SI = 8 / A_SI**3                                          # Si per nm^3
N_OX = 2.2 / 60.08 * const.N_A * 1e-21                      # Si per nm^3
SLICE, DEEP = 0.0005, 60.0                                  # nm


def thickness(ratio, reference, lam, theta):
    return lam * np.cos(theta) * np.log1p(ratio / reference)


def emitted_signal(layers, theta, beam=np.inf):
    """Sum over slices; layers = (thickness, attenuation length, density).
    beam is the X-ray absorption length measured along the depth."""
    survive, total = 1.0, 0.0
    for thick, lam, density in layers:
        count = int(round(thick / SLICE))
        loss = SLICE / (lam * np.cos(theta)) + SLICE / beam
        above = survive * (1 - loss) ** np.arange(count)
        total += density * SLICE * above.sum() * (1 - loss / 2)
        survive *= (1 - loss) ** count
    return total


def film_signals(d, theta, lam_o=LAM, lam_s=LAM, contam=0.0,
                 beam=np.inf, sheet=0.0):
    """Oxide and substrate signals; sheet = extra interface atoms per nm^2."""
    cover = (contam, 3.5, 0.0)
    thin = 0.01
    oxide = [cover, (d, lam_o, N_OX)]
    if sheet:
        oxide.append((thin, 1e9, sheet / thin))   # emits, does not attenuate
    substrate = [cover, (d, lam_s, 0.0), (DEEP, LAM_SI, N_SI)]
    return np.array([emitted_signal(oxide, theta, beam),
                     emitted_signal(substrate, theta, beam)])


def bulk_ratio(theta, lam_o=LAM, beam=np.inf):
    return (emitted_signal([(DEEP, lam_o, N_OX)], theta, beam)
            / emitted_signal([(DEEP, LAM_SI, N_SI)], theta, beam))


def apparent(d, theta, lam_used=LAM, lam_o=LAM, lam_s=LAM, contam=0.0,
             beam=np.inf, sheet=0.0):
    ox, si = film_signals(d, theta, lam_o, lam_s, contam, beam, sheet)
    return thickness(ox / si, bulk_ratio(theta, lam_o, beam), lam_used, theta)


# Main formula and reference ratio; tolerance covers the finite slice width
worst = 0.0
for angle in (0.0, 35.0, 60.0):
    th = np.radians(angle)
    for d in (0.5, 1.7, 5.0):
        worst = max(worst, abs(apparent(d, th, contam=0.5) / d - 1))
    r0_density = N_OX * LAM / (N_SI * LAM_SI)
    assert abs(bulk_ratio(th) / r0_density - 1) < 5e-4
assert worst < 5e-4

# Corrections, each tested on a 1.7 nm film
D_TEST = 1.7
LC = LAM * np.cos(THETA)
x_test = D_TEST / LC
base = apparent(D_TEST, THETA)
eps = 0.01
slope = (apparent(D_TEST, THETA, lam_s=LAM * (1 + eps))
         - apparent(D_TEST, THETA, lam_s=LAM * (1 - eps))) / (2 * eps)
assert abs(slope / (-D_TEST * (1 - np.exp(-x_test))) - 1) < 0.01
SPREAD = 0.2          # nm, rms thickness variation
patches = (film_signals(D_TEST - SPREAD, THETA)
           + film_signals(D_TEST + SPREAD, THETA)) / 2
rough = thickness(patches[0] / patches[1], bulk_ratio(THETA), LAM, THETA)
assert abs((rough - base) / (-SPREAD**2 / (2 * LC)) - 1) < 0.02
beam_test = 60.0      # nm, exaggerated absorption so that the effect shows
assert abs(apparent(D_TEST, THETA, beam=beam_test) / D_TEST
           / (1 + LC / beam_test) - 1) < 5e-4
MONOLAYER = 2 / A_SI**2                                    # Si per nm^2
sheet_nm = MONOLAYER / N_OX
sheet_formula = LC * np.log(np.exp(x_test) + sheet_nm / LC)
assert abs(apparent(D_TEST, THETA, sheet=MONOLAYER) / sheet_formula - 1) < 1e-3

# Worked example and its sensitivity
d_ex = thickness(R_MEAS, R0_REF, LAM, THETA)
x_ex = d_ex / LC
sens = LC * (1 - np.exp(-x_ex))
step = 1e-4
numeric = (thickness(R_MEAS * np.exp(step), R0_REF, LAM, THETA)
           - thickness(R_MEAS * np.exp(-step), R0_REF, LAM, THETA)) / (2 * step)
assert abs(numeric / sens - 1) < 1e-6

# Unequal attenuation lengths from kinetic energies
ke_si, ke_ox, ke_o1s = PHOTON - BE_SI, PHOTON - BE_OX, PHOTON - BE_O1S
eps_si2p = (ke_si / ke_ox) ** POWER - 1
lam_o1s = LAM * (ke_o1s / ke_si) ** POWER
o1s_short = apparent(D_TEST, THETA, lam_used=lam_o1s, lam_o=lam_o1s)
o1s_long = apparent(D_TEST, THETA, lam_used=LAM, lam_o=lam_o1s)
assert min(abs(o1s_short / D_TEST - 1), abs(o1s_long / D_TEST - 1)) > 0.05


# Elastic scattering: isotropic-scattering transport in a uniform half-space
def signed_integral(u):
    return np.sign(u) * (1 - expn(2, np.abs(u)))


def depth_response(albedo, mu):
    edges = 25 * np.linspace(0, 1, 901) ** 1.5
    width = np.diff(edges)
    mid = (edges[1:] + edges[:-1]) / 2
    table = signed_integral(edges[None, :] - mid[:, None])
    kernel = albedo / 2 * np.diff(table, axis=1)
    direct = -mu * np.diff(np.exp(-edges / mu)) / width
    scattered = np.linalg.solve(np.eye(len(mid)) - kernel, kernel @ direct)
    response = direct + scattered
    surface = 1 - albedo / 2 * np.sum(response * np.diff(expn(2, edges)))
    below = np.cumsum((response * width)[::-1])[::-1]
    return edges[:-1], below, surface


def h_function(albedo, mu):
    node, weight = np.polynomial.legendre.leggauss(60)
    node, weight = (node + 1) / 2, weight / 2
    h = np.ones_like(node)

    def update(m):
        integral = np.sum(weight * node * h / (m[:, None] + node), axis=1)
        return 1 / (np.sqrt(1 - albedo) + albedo / 2 * integral)
    for _ in range(200):
        h = update(node)
    return update(np.array([mu]))[0]


IMFP, TRANSPORT = 3.8, 25.0   # nm, rough inelastic and transport lengths
albedo = IMFP / (IMFP + TRANSPORT)
lam_total = IMFP * TRANSPORT / (IMFP + TRANSPORT)
for alb in (albedo, 0.5):
    for mu in (np.cos(THETA), np.cos(np.radians(70))):
        _, below, surface = depth_response(alb, mu)
        h_mu = h_function(alb, mu)
        assert abs((surface - 1) / (h_mu - 1) - 1) < 0.01
        assert abs(below[0] / (mu * h_mu / np.sqrt(1 - alb)) - 1) < 1e-3


def effective_length(d, theta):
    depth, below, _ = depth_response(albedo, np.cos(theta))
    log_att = np.log(below[0] / below)
    return d / (np.cos(theta) * np.interp(d / lam_total, depth, log_att))


depth, below, _ = depth_response(albedo, np.cos(THETA))
d_transport = lam_total * np.interp(np.log1p(R_MEAS / R0_REF),
                                    np.log(below[0] / below), depth)
d_imfp = thickness(R_MEAS, R0_REF, IMFP, THETA)
assert effective_length(d_ex, THETA) < IMFP

# Finite acceptance cone, integrated over directions
CONE = np.radians(10.0)
node, weight = np.polynomial.legendre.leggauss(20)
beta = (node + 1) * CONE / 2
phi = 2 * np.pi * np.arange(40) / 40
cosa = (np.cos(THETA) * np.cos(beta)[:, None]
        + np.sin(THETA) * np.sin(beta)[:, None] * np.cos(phi))
wt = (weight * np.sin(beta))[:, None] * cosa
mean_trans = np.sum(wt * np.exp(-d_ex / (LAM * cosa))) / np.sum(wt)
cone_shift = -LC * np.log(mean_trans) - d_ex

# Refraction at the surface and X-ray absorption
INNER = 15.0                                   # eV, rough inner potential
XRAY, INCIDENCE = 4000.0, np.radians(50.0)      # nm, rough; angle from normal
cos_inside = np.sqrt(1 - np.sin(THETA)**2 / (1 + INNER / ke_ox))
refraction = d_ex * (1 - cos_inside / np.cos(THETA))
xray_ratio = LC / (XRAY * np.cos(INCIDENCE))
xray_shift = d_ex * xray_ratio / (1 + xray_ratio)
sub_shift = LC * np.log(np.exp(x_ex) + sheet_nm / LC) - d_ex

print(f"Input lam in oxide {LAM} nm, in silicon {LAM_SI} nm")
print(f"Input R {R_MEAS}, R0 {R0_REF}, angle {np.degrees(THETA):.0f} deg")
print(f"Largest relative error of formula in slice test {worst:.1e}")
print(f"cos(theta) {np.cos(THETA):.4f}, lam*cos(theta) {LC:.4f} nm")
print(f"R/R0 {R_MEAS/R0_REF:.4f}, ln(1+R/R0) {x_ex:.4f}")
print(f"Oxide thickness {d_ex:.3f} nm = {d_ex*10:.2f} angstrom")
print(f"Thin-film linear estimate {LC*R_MEAS/R0_REF:.3f} nm")
print(f"Substrate signal surviving {np.exp(-x_ex):.4f}")
print(f"Sensitivity dd/dlnR {sens:.3f} nm; 5% in R gives {0.05*sens:.3f} nm")
print(f"10% in lam gives {0.1*d_ex:.3f} nm")
for d in (1.0, 2.0, 4.0, 8.0):
    print(f"d {d:.0f} nm: R {R0_REF*np.expm1(d/LC):.3f}, "
          f"substrate fraction {np.exp(-d/LC):.4f}")
print(f"Si density: silicon {N_SI:.2f}, oxide {N_OX:.2f} per nm^3")
print(f"R0 from densities and lam, equal yields {r0_density:.3f}")
print(f"Yield ratio needed for input R0 {R0_REF/r0_density:.2f}")
print(f"Thickness with that density R0 "
      f"{thickness(R_MEAS, r0_density, LAM, THETA):.3f} nm")
print(f"Photon energy {PHOTON} eV; binding energies Si {BE_SI}, "
      f"oxide {BE_OX}, O 1s {BE_O1S} eV")
print(f"Kinetic energies: Si {ke_si:.1f}, oxide {ke_ox:.1f}, "
      f"O 1s {ke_o1s:.1f} eV; power {POWER}")
print(f"O 1s attenuation length {lam_o1s:.3f} nm")
print(f"O 1s/Si 2p, true {D_TEST} nm: formula with O 1s length "
      f"{o1s_short:.3f} nm, with Si 2p length {o1s_long:.3f} nm")
print("Shifts below are formula minus true thickness:")
print(f"Unequal Si 2p lengths, eps {100*eps_si2p:.3f}%: "
      f"{-eps_si2p*d_ex*(1-np.exp(-x_ex)):.4f} nm")
print(f"Thickness spread {SPREAD} nm rms: {-SPREAD**2/(2*LC):.4f} nm")
print(f"Acceptance half-angle {np.degrees(CONE):.0f} deg: {cone_shift:.4f} nm")
print(f"Refraction, inner potential {INNER:.0f} eV: {refraction:.4f} nm")
print(f"X-ray absorption, length {XRAY:.0f} nm, incidence "
      f"{np.degrees(INCIDENCE):.0f} deg: {xray_shift:.4f} nm")
print(f"Suboxide monolayer {MONOLAYER:.2f} per nm^2, as oxide "
      f"{sheet_nm:.3f} nm")
print(f"Counting it as oxide raises the result by {sub_shift:.3f} nm")
print(f"Elastic: inelastic length {IMFP} nm, transport length "
      f"{TRANSPORT} nm, albedo {albedo:.3f}")
print(f"Thickness from transport solution {d_transport:.3f} nm")
print(f"Formula with inelastic length instead {d_imfp:.3f} nm")
for angle in (35, 70):
    th = np.radians(angle)
    print(f"Effective length at {angle} deg: {effective_length(d_ex, th):.3f}"
          f" nm (example film), {effective_length(5.0, th):.3f} nm (5 nm film)")
print("OK")
```

It prints:

```
Input lam in oxide 3.4 nm, in silicon 2.9 nm
Input R 0.75, R0 0.9, angle 35 deg
Largest relative error of formula in slice test 1.5e-04
cos(theta) 0.8192, lam*cos(theta) 2.7851 nm
R/R0 0.8333, ln(1+R/R0) 0.6061
Oxide thickness 1.688 nm = 16.88 angstrom
Thin-film linear estimate 2.321 nm
Substrate signal surviving 0.5455
Sensitivity dd/dlnR 1.266 nm; 5% in R gives 0.063 nm
10% in lam gives 0.169 nm
d 1 nm: R 0.389, substrate fraction 0.6983
d 2 nm: R 0.945, substrate fraction 0.4877
d 4 nm: R 2.884, substrate fraction 0.2378
d 8 nm: R 15.012, substrate fraction 0.0566
Si density: silicon 49.94, oxide 22.05 per nm^3
R0 from densities and lam, equal yields 0.518
Yield ratio needed for input R0 1.74
Thickness with that density R0 2.494 nm
Photon energy 1486.6 eV; binding energies Si 99.5, oxide 103.5, O 1s 533.0 eV
Kinetic energies: Si 1387.1, oxide 1383.1, O 1s 953.6 eV; power 0.75
O 1s attenuation length 2.567 nm
O 1s/Si 2p, true 1.7 nm: formula with O 1s length 1.479 nm, with Si 2p length 1.960 nm
Shifts below are formula minus true thickness:
Unequal Si 2p lengths, eps 0.217%: -0.0017 nm
Thickness spread 0.2 nm rms: -0.0072 nm
Acceptance half-angle 10 deg: 0.0109 nm
Refraction, inner potential 15 eV: -0.0044 nm
X-ray absorption, length 4000 nm, incidence 50 deg: 0.0018 nm
Suboxide monolayer 6.78 per nm^2, as oxide 0.307 nm
Counting it as oxide raises the result by 0.163 nm
Elastic: inelastic length 3.8 nm, transport length 25.0 nm, albedo 0.132
Thickness from transport solution 1.725 nm
Formula with inelastic length instead 1.887 nm
Effective length at 35 deg: 3.475 nm (example film), 3.442 nm (5 nm film)
Effective length at 70 deg: 3.569 nm (example film), 3.816 nm (5 nm film)
OK
```
